# Coincidence cells for bonded crystals from Hermite normal forms

A gallium nitride transistor layer can be bonded to diamond so that the diamond carries its heat away. If the GaN (0001) face is bonded to a diamond (001) face, a hexagonal surface lattice meets a square one. An atomistic calculation of heat flow or adhesion at this interface usually needs a periodic cell, but the two crystals have none in common. One looks for a supercell of each that nearly fit, and strains one onto the other. The cell should be small and the strain low, and these aims conflict.

## Setting and conventions

Let the film A and the wafer B have surface lattices with primitive areas $S_A$ and $S_B$. The twist between them is free, as it is when two wafers are placed by hand or machine. The wafer is thick and keeps its dimensions, so the film takes all the strain.

Both lattices are described as seen from the same side. Turning a wafer face down mirrors its lattice. This changes nothing for square and hexagonal lattices, but an oblique one must be entered mirrored.

A supercell is an integer matrix whose rows are the coordinates of its two edge vectors in the primitive basis. Its index, the modulus of the determinant, is the number of primitive cells it holds: $n$ for the film and $m$ for the wafer.

## Listing every sublattice once

Two integer matrices describe the same sublattice when integer row operations turn one into the other. Euclid's algorithm on the first column makes its lower entry zero. Sign changes make the diagonal positive, and subtracting multiples of the second row from the first brings the upper right entry into range:

$$H=\begin{pmatrix}a&b\\0&d\end{pmatrix},\qquad ad=n,\quad 0\le b<d .$$

This Hermite normal form is unique. The sublattice itself fixes $d$, the least positive number with $(0,d)$ in it, and $a$, the least positive first coordinate. Two values of $b$ for the same sublattice differ by a multiple of $d$, so the range leaves one.

Each divisor $d$ of $n$ allows $d$ values of $b$, so there are $\sigma(n)=\sum_{d|n}d$ sublattices of index $n$. For $n=6$ this gives $1+2+3+6=12$. Up to index $N$,

$$\sum_{n\le N}\sigma(n)=\sum_{k\le N}\ \sum_{d\le N/k}d\approx\frac{N^2}{2}\sum_k\frac1{k^2}=\frac{\pi^2N^2}{12}.$$

For $N=100$ the estimate is 8225 and the actual count is 8299.

## Reduced bases and shapes

A Hermite basis is often long and thin. Gauss reduction replaces it by a compact basis $(u,v)$ of the same sublattice:

```
reduce(u, v):
  repeat
    k = nearest integer to (u.v)/|u|^2
    v = v - k*u
    if |v|^2 >= |u|^2: return u, v
    (u, v) = (v, -u)
```

The swap keeps the handedness. The result obeys $|u|\le|v|$ and $2|u\cdot v|\le|u|^2$, hence for integers $x,y$

$$|xu+yv|^2\ge(x^2-|xy|+y^2)\,|u|^2. \tag{1}$$

The bracket is a positive integer unless $x=y=0$, so $u$ is a shortest vector.

With the parent period as unit of length, $|(x,y)|^2$ is $x^2+y^2$ for a square lattice and $x^2+xy+y^2$ for a hexagonal one with basis vectors at 60°. Then $p=|u|^2$, $q=2u\cdot v$ and $r=|v|^2$ are integers, and the reduction has no rounding error. It ends because $p$ falls at each swap.

Now read plane vectors as complex numbers. The shape of the cell is $\tau=v/u=v\bar u/|u|^2$. Its real part is $u\cdot v/p$. Its imaginary part is the cell area over $p$, and the squared area is $pr-q^2/4$. Therefore

$$\tau=\frac{q+i\sqrt{4pr-q^2}}{2p}.$$

At the edge of the reduced range one lattice has two forms. Choosing $q=p$ over $q=-p$, and $q\ge0$ when $p=r$, leaves one. Sublattices with equal $(p,q,r)$ differ by a rotation and need one strain calculation. They must still be stored separately, because they can lead to different twists.

## Misfit as an area part plus a shape part

Let $F$ be the linear map that carries a film basis $(a_1,a_2)$ onto a wafer basis $(c_1,c_2)$, with $\det F>0$ and singular values $\lambda_1\ge\lambda_2$. Define the misfit as

$$\eta=\max(|\ln\lambda_1|,|\ln\lambda_2|).$$

The inverse map has singular values $1/\lambda_i$, so $\eta$ is the same whichever crystal is strained.

For real $s,t$, $\max(|s|,|t|)=\tfrac12|s+t|+\tfrac12|s-t|$. With $s=\ln\lambda_1$ and $t=\ln\lambda_2$, the sum is the logarithm of the area ratio:

$$\eta=\frac{|\delta|}2+\kappa,\qquad \delta=\ln\frac{mS_B}{nS_A},\qquad \kappa=\frac12\ln\frac{\lambda_1}{\lambda_2}. \tag{2}$$

Rotating or uniformly scaling either lattice leaves $\lambda_1/\lambda_2$ unchanged. We may therefore set $a_1=c_1=(1,0)$, $a_2=(x,y)$ and $c_2=(x',y')$. Then

$$F=\begin{pmatrix}1&(x'-x)/y\\0&y'/y\end{pmatrix},$$

$$\cosh2\kappa=\frac{\lambda_1^2+\lambda_2^2}{2\lambda_1\lambda_2}=\frac{\mathrm{tr}\,F^TF}{2\det F}=\frac{y^2+(x'-x)^2+y'^2}{2yy'} .$$

Since $y^2+y'^2=(y'-y)^2+2yy'$, the right side is $1+|\tau'-\tau|^2/(2yy')$. Using $\cosh2\kappa=1+2\sinh^2\kappa$,

$$\sinh\kappa=\frac{|\tau-\tau'|}{2\sqrt{\mathrm{Im}\,\tau\;\mathrm{Im}\,\tau'}} . \tag{3}$$

Two limits show its content. If the real parts agree, $\kappa=\tfrac12|\ln(y/y')|$, a pure change of aspect ratio. If the imaginary parts agree, $\sinh\kappa=|x-x'|/(2y)$, a simple shear.

## Why two reduced bases are not enough

Equation (3) holds for one pairing of bases, and the misfit of two lattices is the least value over all pairings. Comparing only the two reduced bases can miss it, because reduction jumps at the edge of its range. The shapes $0.499+1.2i$ and $-0.499+1.2i$ are both reduced, and (3) gives $\kappa=0.40$. Adding the first basis vector to the second in the latter lattice changes its shape to $0.501+1.2i$, and $\kappa$ falls to 0.0008.

A short list of candidates cures this. Scale both cells to unit area, so that the singular values of the best map are $e^{\pm\kappa}$. Let $a_1$ and $b_1$ be the first vectors of the two reduced bases. The vector $F^{-1}b_1$ belongs to the film sublattice, so $|a_1|\le|F^{-1}b_1|\le e^\kappa|b_1|$. The partner $c_1=Fa_1$ then obeys

$$|c_1|\le e^\kappa|a_1|\le e^{2\kappa}|b_1| .$$

Write $c_1=xb_1+yb_2$. By (1), $x^2-|xy|+y^2\le e^{4\kappa}$, which is below 3 if

$$\kappa<\tfrac14\ln3\approx0.275 .$$

The left side cannot equal 2: it is even only when $x$ and $y$ are both even, and then it is a multiple of 4. So it equals 1, which is the same as $(2|x|-|y|)^2+3y^2=4$. The solutions are $c_1=\pm b_1,\ \pm b_2,\ \pm(b_1+b_2),\ \pm(b_1-b_2)$. The overall sign does not affect the shape. Completing each choice to a basis of the same handedness with $c_2=b_2,\,-b_1,\,b_2,\,b_2$ gives

$$\tau'=\tau_B,\quad-\frac1{\tau_B},\quad\frac{\tau_B}{1+\tau_B},\quad\frac{\tau_B}{1-\tau_B}. \tag{4}$$

The remaining freedom is $c_2\to c_2+kc_1$, which shifts $\tau'$ by the integer $k$ and keeps its imaginary part. By (3) the best $k$ is the integer nearest to $\mathrm{Re}(\tau_A-\tau')$.

If the least $\kappa$ is below $\tfrac14\ln3$, this list finds it. If the list returns a larger value, the true minimum is also at least $\tfrac14\ln3$, far above a useful strain.

## The search

```
lowest = cap
for m = 1 .. M:
  best = infinity
  for n with |ln(m*S_B/(n*S_A))| <= 2*cap:
    delta = ln(m*S_B/(n*S_A))
    for each shape tA of index n, tB of index m:
      for t in the four candidates made from tB:
        g = tA - t
        g = g - round(Re g)
        kappa = asinh(|g|/(2*sqrt(Im tA * Im t)))
        best = min(best, |delta|/2 + kappa)
  if best < lowest - tol:
    record m and its cell; lowest = best
```

The window for $n$ loses nothing, because $\eta\ge|\delta|/2$. The recorded cells form a front: each has less strain than every smaller cell. This ranks by both criteria without an arbitrary weight between them.

A front cell hides no finer coincidence lattice. If the strained film and the wafer shared more points than the cell corners, those points would define a smaller cell with the same $F$. Its misfit would be no larger, and the bigger cell would not have been recorded.

The twist follows from writing $F(z)=\alpha z+\beta\bar z$. The conditions are $c_1=\alpha a_1+\beta\bar a_1$ and $c_2=\alpha a_2+\beta\bar a_2$. Multiplying the first by $\bar a_2$, the second by $\bar a_1$ and subtracting removes $\beta$:

$$\alpha=\frac{c_1\bar a_2-c_2\bar a_1}{a_1\bar a_2-a_2\bar a_1}.$$

With $\theta=\arg\alpha$, $F(z)=e^{i\theta}\left(|\alpha|z+\beta e^{-i\theta}\bar z\right)$. The bracket is a symmetric stretch with eigenvalues $|\alpha|\pm|\beta|$, both positive since $\det F>0$, so $\theta$ is the rotation.

## Cost, stability and failure modes

For each $m$ the number of admitted $n$ grows as $\eta_{\max}m$, and each index has of order $m$ sublattices on average. The number of pairs up to $M$ therefore grows roughly as $\eta_{\max}M^4$. Grouping by $(p,q,r)$ lowers the prefactor: the 8299 square sublattices up to index 100 have 3961 distinct forms.

- **Cancellation.** Computing $\kappa$ from $\cosh2\kappa$ subtracts nearly equal numbers. In double precision this blurs $\kappa$ at about $10^{-8}$. Equation (3) avoids it.
- **Ties.** When $\mathrm{Re}(\tau_A-\tau')$ is half an odd integer, two shifts give equal strain but can give different twists. Both should be kept, as should other shape pairs with equal misfit. The front needs a small tolerance (here $10^{-9}$) so that rounding noise adds no members.
- **General parents.** For oblique lattices $(p,q,r)$ are real numbers, and grouping needs a tolerance. Too wide a tolerance merges different shapes.
- **Uncertain lattice constants.** Enlarging the film period by a factor $g$ changes $\delta$ by $-2\ln g$ and leaves $\kappa$ alone. Hence $\eta$ moves by at most $|\ln g|$, but front members with similar strains can change places.

## GaN on diamond

The example takes 0.319 nm for the GaN basal period and 0.357 nm for the diamond cube edge. These are assumed inputs, not measured values. The shortest in-plane translation on diamond (001) is half a face diagonal, $0.357/\sqrt2=0.2524$ nm. The primitive areas are $S_A=0.319^2\sqrt3/2=0.08813$ nm² and $S_B=0.06372$ nm². A search to $m=100$ with a 5 % cap gives this front:

| m | n | area (nm²) | δ/2 (%) | κ (%) | η (%) | twist (°) |
|---|---|---|---|---|---|---|
| 16 | 11 | 1.02 | 2.52 | 1.62 | 4.14 | 4.3 |
| 20 | 14 | 1.27 | 1.62 | 0.52 | 2.14 | 3.4 |
| 22 | 16 | 1.40 | −0.29 | 1.62 | 1.90 | 10.7 |
| 28 | 20 | 1.78 | 0.61 | 0.52 | 1.13 | 11.6 |
| 48 | 35 | 3.06 | −0.42 | 0.52 | 0.93 | 11.6 |
| 50 | 36 | 3.19 | 0.21 | 0.70 | 0.92 | 6.4 or 11.2 |
| 54 | 39 | 3.44 | 0.06 | 0.64 | 0.70 | 11.9 |
| 72 | 52 | 4.59 | 0.06 | 0.39 | 0.45 | 14.2 |
| 76 | 55 | 4.84 | −0.04 | 0.14 | 0.18 | 11.6 |

The twist is the angle between a shortest vector of the unstrained GaN and a shortest diamond surface vector. Straining the film then turns its vectors by up to about $\kappa$ radians, which is 0.9° for $m=16$, so angles measured in the finished cell differ slightly from the table. For the translation lattices, the 60° and 90° rotations together make the twist repeat every 30°, and the mirror lines fold it into 0° to 15°. The $m=50$ cell has two twists of equal strain. The atomic surfaces have less symmetry: ideal GaN (0001) repeats after 120° and ideal diamond (001) after 180°. With fixed terminations, each listed twist $\theta$ therefore stands for two atomic models of equal strain, at $\theta$ and $\theta+30°$.

Comparing only the reduced bases gives the same front here. It finds 72 of the 73 shape pairs with at most 1 % misfit, so in this example the longer candidate list matters for completeness, not for the best cells.

The smallest front cell below 1 % has $m=48$ and $n=35$. Its GaN Hermite rows are $(1,7)$ and $(0,35)$. Reduction gives $(-5,0)$ and $(4,-7)$, with $(p,q,r)=(25,-5,37)$ and $\tau_A=-0.1+1.2124i$. The diamond rows $(1,21)$ and $(0,48)$ reduce to $(-2,6)$ and $(-7,-3)$, with $(40,-8,58)$ and $\tau_B=-0.1+1.2i$. The real parts agree, so

$$\kappa=\tfrac12\ln(1.2124/1.2)=0.52\ \%.$$

With $\delta/2=-0.42\ \%$ the principal strains $\delta/2\pm\kappa$ are $+0.10\ \%$ and $-0.93\ \%$. The GaN edges, 1.595 and 1.940 nm, become 1.597 and 1.923 nm.

This choice is sensitive to the rounding of the GaN period. Adding 0.0005 nm (0.16 %) raises the misfit of the $m=48$ cell to $0.93+0.16=1.09\ \%$ and lowers that of the $m=28$ cell to $1.13-0.16=0.97\ \%$. The larger cell then leaves the front. Repeating the search with 0.0005 nm added to or subtracted from the GaN period keeps $m=16$, 20, 28, 72 and 76 on the front in both cases. If the diamond cube edge is also changed by 0.0005 nm, in the opposite sense, only $m=16$, 20 and 28 stay in both cases.

## What the strain means for a real layer

The elastic cost shows whether a device layer could adopt such a cell. A hexagonal crystal is elastically isotropic in its basal plane. With in-plane principal strains $e_1,e_2$ and normal strain $e_3$, the energy density in linear elasticity is

$$w=\tfrac12C_{11}(e_1^2+e_2^2)+C_{12}e_1e_2+C_{13}e_3(e_1+e_2)+\tfrac12C_{33}e_3^2 .$$

A free top surface requires $C_{13}(e_1+e_2)+C_{33}e_3=0$. Eliminating $e_3$ subtracts $C_{13}^2(e_1+e_2)^2/(2C_{33})$, which replaces $C_{11}$ and $C_{12}$ by $Q_{ij}=C_{ij}-C_{13}^2/C_{33}$. Inserting $e_{1,2}=\delta/2\pm\kappa$, with $e_1^2+e_2^2=2(\delta/2)^2+2\kappa^2$ and $e_1e_2=(\delta/2)^2-\kappa^2$, gives

$$w=(Q_{11}+Q_{12})(\delta/2)^2+(Q_{11}-Q_{12})\kappa^2 .$$

The assumed inputs $C_{11},C_{12},C_{13},C_{33}=390,145,106,398$ GPa, chosen to resemble GaN, give $Q_{11}=362$ and $Q_{12}=117$ GPa. An area misfit thus costs about twice as much as an equal shape misfit, and a ranking by energy can differ from one by $\eta$. For the 48:35 cell $w\approx15$ MJ/m³, and the larger principal stress, $Q_{11}e_2+Q_{12}e_1$, is about 3.3 GPa in compression.

A film 67 nm thick would store 1 J/m², a rough scale for a bond energy. A 1000 nm layer, a typical order of magnitude for a device, would store 15 J/m². If registry can gain no more than the bond energy, such a layer does not adopt this cell, and the 3.3 GPa belongs to the periodic model. As the opposite limit, take the film as unstrained. Along the worst direction the unstrained film slips by the length of one diamond period every $0.2524/0.00934=27$ nm. A twist error of 0.1° does the same every 145 nm.

Heating produces a strain that a clamped layer does carry. With rough mean expansions of $5\times10^{-6}$ and $2\times10^{-6}$ per kelvin, 175 K of heating after bonding gives $3\times10^{-6}\times175=0.05\ \%$. The stress is $(Q_{11}+Q_{12})\times0.000525\approx0.25$ GPa, compressive in the GaN. The unequal expansion shifts the misfit of the 48:35 cell from 0.93 to 0.99 % and leaves the list of front indices unchanged.

The search uses translation lattices alone. Surface reconstruction, atomic relaxation and any disordered or deposited layer at the bond lie outside it. A low misfit therefore selects a convenient model cell; it does not predict the twist or structure that a real bond will take.
